\section*{Question: when the plasma changes the field that loads the resonator}

A split-ring microstrip resonator in air has its empty resonance at $f_0=\omega_0/2\pi=900$~MHz. A plasma occupies part of its gap. First-order perturbation theory gives
\begin{equation}
\frac{\delta\omega}{\omega_0}=\frac{\langle n\rangle}{2n_c(1+g^2)},\qquad
\delta\!\left(\frac1Q\right)=2g\,\frac{\delta\omega}{\omega_0},\qquad g=\frac{\nu}{\omega_0},
\label{lead}
\end{equation}
where $\nu$ is the electron collision frequency for momentum transfer, $n_c=\varepsilon_0 m_e\omega_0^2/e^2$ is the critical density, and
\begin{equation}
\langle n\rangle=\frac{\int n|E_0|^2\,dV}{\int \varepsilon_r|E_0|^2\,dV}.
\end{equation}
Here $E_0$ is the field of the empty resonator, and $\varepsilon_r$ is the relative permittivity of substrate and air without plasma. The assumption under study is that the field inside the plasma equals $E_0$. Find where it enters, derive the first correction, and evaluate it. [20 marks]

\subsection*{Model and conventions}

Fields vary as $e^{j\omega t}$, and amplitudes are peak values. Near resonance the ring is a parallel circuit of inductance $L$, capacitance $C$ and loss conductance $G_0$. A share $p$ of $C$ belongs to the gap. The gap has length $\ell$, short against the wavelength, and a uniform field when empty. A uniform plasma slab of thickness $d$ covers its full cross-section, with faces parallel to the electrodes. The rest of the gap contains no electrons and has permittivity $\varepsilon_0$. The electrons are cold, the ions are immobile, and $\nu$ is constant. Resonance means that the total susceptance vanishes.

Define $s=d/\ell$, $b=1-s$, $N=n/n_c$ and $F=ps$. The slab region holds the share $F$ of the electric energy of the empty resonator, so $\langle n\rangle=Fn$. The frequency shift and the plasma's contribution $1/Q_p$ to the inverse quality factor are kept to first order in $F$.

The model system has these assumed parameters: $\ell=100~\mu$m, $d=60~\mu$m, $p=0.05$, $\nu=500~\mathrm{ns}^{-1}$ and $n=0.1~\mu\mathrm{m}^{-3}$. The unloaded and external quality factors are assumed to be $Q_0=150$ and $Q_{\rm ext}=100$.

\subsection*{(a) Response of the electrons [3 marks]}

The equation of motion $m_e\dot v=-eE-m_e\nu v$ gives
\begin{equation}
v=-\frac{eE}{m_e(\nu+j\omega)},\qquad J=-env=\frac{ne^2E}{m_e(\nu+j\omega)} .
\end{equation}
The plasma has relative permittivity $1+\chi$, with $\chi=J/(j\omega\varepsilon_0E)$. At $\omega=\omega_0$,
\begin{equation}
\chi=-\frac{N}{1-jg}=-\frac{N(1+jg)}{1+g^2}.
\label{chi}
\end{equation}
The negative imaginary part describes absorption in this time convention. Its magnitude is $g$ times that of the real part.

\subsection*{(b) Where the assumption enters [4 marks]}

Let $V$ be the gap voltage, $E_0=V/\ell$ the empty-gap field, $E_v$ the field in the electron-free layers and $E_p$ the field in the slab. The voltage and the continuity of the complex displacement require
\begin{equation}
bE_v+(1-b)E_p=E_0,\qquad E_v=(1+\chi)E_p .
\end{equation}
Elimination of $E_v$ yields
\begin{equation}
E_p=\frac{E_0}{1+b\chi}.
\label{field}
\end{equation}
The charge on an electrode is proportional to $E_v$. The gap capacitance is therefore multiplied by
\begin{equation}
\frac{E_v}{E_0}=\frac{1+\chi}{1+b\chi}=1+s\chi\,\frac{E_p}{E_0}.
\label{cap}
\end{equation}
The assumption enters at the last factor: setting $E_p=E_0$ turns the change of capacitance into $s\chi$, which is linear in density. Dropping it means keeping the denominator of (\ref{field}). If the slab fills the gap, $b=0$ and the two fields agree in this model.

\subsection*{(c) Corrected shift and loss [6 marks]}

The total capacitance becomes $C(1+FX)$, where
\begin{equation}
X=\frac{\chi}{1+b\chi}=-\frac{N(1-bN+jg)}{(1-bN)^2+g^2}.
\label{X}
\end{equation}
The susceptance vanishes when
\begin{equation}
\omega C(1+F\,\mathrm{Re}\,X)=\frac{1}{\omega L},\qquad \omega_0^2=\frac{1}{LC}.
\end{equation}
To first order in $F$, $X$ may be evaluated at $\omega_0$, and
\begin{equation}
\frac{\delta\omega}{\omega_0}=-\frac F2\,\mathrm{Re}\,X
=\frac{FN}{2}\,\frac{1-bN}{(1-bN)^2+g^2}.
\label{shift}
\end{equation}
The plasma conductance is $G_p=-\omega_0CF\,\mathrm{Im}\,X$. With $1/Q_p=G_p/(\omega_0C)$,
\begin{equation}
\delta\!\left(\frac1Q\right)=\frac1{Q_p}=\frac{FNg}{(1-bN)^2+g^2}.
\label{loss}
\end{equation}
For $bN\to0$ these expressions return (\ref{lead}). Expansion to the next power of density gives the first corrections:
\begin{equation}
\frac{\delta\omega}{\omega_0}\simeq\frac{FN}{2(1+g^2)}
\left[1-bN\,\frac{g^2-1}{g^2+1}\right],
\label{first}
\end{equation}
\begin{equation}
\frac1{Q_p}\simeq\frac{FNg}{1+g^2}\left[1+\frac{2bN}{1+g^2}\right].
\label{firstloss}
\end{equation}

For $g\gg1$ the relative correction of the shift tends to $-bN$, while that of the loss tends to $2bN/g^2$. The difference follows from (\ref{chi}). The leading shift uses the small real part of $\chi$, whereas the correction $-b\chi^2$ contains the square of the large imaginary part. That square is real, and it competes directly with the leading shift.

The expansion of (\ref{field}) is a geometric series, which converges for $b|\chi|<1$. This condition differs from the condition $bN\ll1$ needed for the leading shift at $g\gg1$. A collisional plasma can satisfy the former and violate the latter.

Dividing (\ref{loss}) by (\ref{shift}) also corrects the second relation in (\ref{lead}):
\begin{equation}
\delta\!\left(\frac1Q\right)=\frac{2g}{1-bN}\,\frac{\delta\omega}{\omega_0},\qquad bN\ne1 .
\label{ratio}
\end{equation}

\subsection*{(d) Size of the correction at 900~MHz [4 marks]}

The critical density is $n_c=0.0100~\mu\mathrm{m}^{-3}$. The model parameters give $g=88.4$, $N=9.95$, $b=0.40$ and $b|\chi|=0.0450$. The series therefore converges, although the density exceeds $n_c$.

From (\ref{first}), the first correction relative to the leading shift is
\begin{equation}
-bN\,\frac{g^2-1}{g^2+1}=-3.98.
\end{equation}
It is larger than the leading term and has the opposite sign. The predicted shift changes from $17.2$~kHz to $-51.2$~kHz. The closed form (\ref{shift}) gives $-51.2$~kHz.

The same calculation at two lower assumed densities shows how the correction grows:

\begin{center}
\begin{tabular}{cccc}
$n$ ($\mu\mathrm{m}^{-3}$) & Leading (kHz) & First correction included (kHz) & Closed form (kHz)\\
\hline
$0.001$ & $0.172$ & $0.165$ & $0.165$\\
$0.01$ & $1.72$ & $1.03$ & $1.03$\\
$0.1$ & $17.2$ & $-51.2$ & $-51.2$
\end{tabular}
\end{center}

By (\ref{shift}), the shift passes through zero at $n=n_c/b=0.0251~\mu\mathrm{m}^{-3}$. If the first correction is to stay below 5\% of the leading shift, (\ref{first}) requires
\begin{equation}
n<0.00126~\mu\mathrm{m}^{-3}.
\end{equation}

The ratio of loss to shift is affected as well. At $n=0.01~\mu\mathrm{m}^{-3}$, inserting the closed-form shift and loss into the second relation of (\ref{lead}) would return an apparent collision frequency of $831~\mathrm{ns}^{-1}$ instead of the assumed $500~\mathrm{ns}^{-1}$. Equation (\ref{ratio}) identifies the factor between them as $1/(1-bN)$.

For the loss at $n=0.1~\mu\mathrm{m}^{-3}$, the linear correction in (\ref{firstloss}) is $0.102$\%. The next relative term in the expansion of (\ref{loss}) is
\begin{equation}
-b^2N^2\,\frac{g^2-3}{(1+g^2)^2}=-0.203\%.
\end{equation}
It outweighs the linear term here, so the linear correction alone gives the wrong sign for the change in loss. The total change relative to the leading loss is $-0.101$\%.

\subsection*{(e) Consequence for the power reaching the plasma [3 marks]}

Represent the matched feed, referred to the resonator through a lossless coupling, by a current source of amplitude $I$ in parallel with a constant conductance $G_e$. The coupling adds no susceptance. The available power is $|I|^2/(8G_e)$, reached when the load conductance equals $G_e$. At resonance the resonator voltage is $I/(G_e+G_0+G_p)$. The fraction of incident power reaching the plasma is therefore
\begin{equation}
\eta=\frac{\tfrac12G_p|I|^2/(G_e+G_0+G_p)^2}{|I|^2/(8G_e)}
=\frac{4G_eG_p}{(G_e+G_0+G_p)^2}
=\frac{4Q_L^2}{Q_{\rm ext}Q_p},
\label{eta}
\end{equation}
where each quality factor is $\omega_0C$ divided by its conductance, and
\begin{equation}
\frac1{Q_L}=\frac1{Q_0}+\frac1{Q_{\rm ext}}+\frac1{Q_p}.
\end{equation}
The fixed-field assumption enters $\eta$ through $Q_p$; the circuit relation (\ref{eta}) itself does not require it.

At $n=0.1~\mu\mathrm{m}^{-3}$, the closed form gives $Q_p=296$, $Q_L=49.9$ and $\eta=0.336$. Relative to the value found with the leading loss, $\eta$ changes by $-0.0668$\%. The resonance shift is less than one hundredth of the loaded width $f_0/Q_L=18.0$~MHz.

Thus, for the model parameters with $n=0.1~\mu\mathrm{m}^{-3}$, replacing the empty-resonator field by the field inside the slab reverses the frequency shift while changing the absorbed power fraction by less than one part in a thousand.